# Dividing an Rf Voltage Between Two Unequal Capacitive Sheaths: verification in Python

```python
"""Division of an rf voltage between two unequal sheaths.

Result under test: linear sheath capacitors C = eps0*A/s in series divide
the amplitude V as V1/V2 = C2/C1 = (A2/A1)*(s1/s2). For equal thickness
and A2/A1 = 3 the small electrode takes 3V/4 and the large one V/4.
A = electrode area, s = sheath thickness; 1 = small driven electrode,
2 = large grounded electrode. Voltages are peak amplitudes unless called
mean. The self-bias is the mean potential of electrode 1 against ground.
All quantities are in SI units; electron temperature is in volts.
"""
import numpy as np
from scipy.constants import epsilon_0, e, m_e
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

voltage = 500.0
area1, area2 = 0.01, 0.03
thickness = 0.005
frequency = 13.56e6
omega = 2 * np.pi * frequency
bulk_length = 0.05
density = 5e15
temperature = 3.0
flux_ratio = 200.0       # random electron flux / ion flux
ion_current_density = 1.0


def divide(s1, s2):
    """Capacitances and voltage amplitudes from the derived formula."""
    c1 = epsilon_0 * area1 / s1
    c2 = epsilon_0 * area2 / s2
    return c1, c2, voltage * c2 / (c1 + c2), voltage * c1 / (c1 + c2)


plasma_frequency = np.sqrt(density * e**2 / (epsilon_0 * m_e))
bulk_permittivity = 1 - (plasma_frequency / omega)**2


def field_solution(s1, s2):
    """Solve div(eps*A*grad(phi)) = 0 through sheath, bulk and sheath.

    The cross-section changes from area1 to area2 in mid-bulk.
    Returns the two sheath drops, the bulk drop and the current amplitude.
    """
    dx = 0.0005
    n1, n2 = round(s1 / dx), round(s2 / dx)
    nb = round(bulk_length / dx)
    n = n1 + nb + n2
    permittivity = np.ones(n)
    permittivity[n1:n1 + nb] = bulk_permittivity
    area = np.full(n, area1)
    area[n1 + nb // 2:] = area2
    link = permittivity * area / dx
    matrix = np.zeros((n + 1, n + 1))
    source = np.zeros(n + 1)
    matrix[0, 0] = matrix[n, n] = 1.0
    source[0] = voltage
    for i in range(1, n):
        matrix[i, i - 1] = link[i - 1]
        matrix[i, i] = -link[i - 1] - link[i]
        matrix[i, i + 1] = link[i]
    phi = np.linalg.solve(matrix, source)
    current = omega * epsilon_0 * area1 * (phi[0] - phi[1]) / dx
    return phi[0] - phi[n1], phi[n1 + nb], phi[n1] - phi[n1 + nb], current


# Voltage division, current and bulk drop from the field equation.
c1, c2, v1, v2 = divide(thickness, thickness)
series_capacitance = c1 * c2 / (c1 + c2)
current = omega * series_capacitance * voltage
field_v1, field_v2, bulk_drop, field_current = field_solution(
    thickness, thickness)
# The formula omits the bulk, which shifts the drops by about 0.2 percent.
assert abs(field_v1 / v1 - 1) < 0.005
assert abs(field_v2 / v2 - 1) < 0.005
assert abs(field_current / current - 1) < 0.005
assert abs(field_v1 / field_v2 - area2 / area1) < 1e-6
assert bulk_drop < 0 and field_v1 + field_v2 > voltage

# The same formula with unequal thicknesses.
other_s1, other_s2 = 0.008, 0.004
_, _, other_v1, other_v2 = divide(other_s1, other_s2)
other_field = field_solution(other_s1, other_s2)
assert abs(other_field[0] / other_v1 - 1) < 0.005
assert abs(other_field[1] / other_v2 - 1) < 0.005

# Mean sheath voltages from zero net charge per cycle.
phase = 2 * np.pi * np.arange(4000) / 4000


def mean_voltage(amplitude):
    def net_flux(mean):
        sheath = mean - amplitude * np.cos(phase)
        return flux_ratio * np.mean(np.exp(-sheath / temperature)) - 1
    return brentq(net_flux, amplitude, amplitude + 20 * temperature)


def mean_formula(amplitude):
    return amplitude + temperature * (
        np.log(flux_ratio)
        - 0.5 * np.log(2 * np.pi * amplitude / temperature))


mean1, mean2 = mean_voltage(v1), mean_voltage(v2)
numerical_bias = mean2 - mean1
simple_bias = -(v1 - v2)
corrected_bias = simple_bias + 0.5 * temperature * np.log(v1 / v2)
# Asymptotic error is of order temperature**2/(8*amplitude), about 0.01 V.
assert abs(mean1 - mean_formula(v1)) < 0.02
assert abs(mean2 - mean_formula(v2)) < 0.02
assert abs(numerical_bias - corrected_bias) < 0.02
assert abs(numerical_bias / simple_bias - 1) < 0.01

# Cold-ion sheath: integrate Poisson's equation in scaled length units.
# A tiny entrance energy removes the singular ion density at the edge.
entrance = 1e-6
sheath_solution = solve_ivp(
    lambda x, y: [y[1], 1 / np.sqrt(max(y[0], 0.0) + entrance)],
    (0, 72), [0.0, 0.0], method="DOP853", rtol=1e-9, atol=1e-12,
    first_step=1e-6, dense_output=True)
assert sheath_solution.success and sheath_solution.y[0, -1] > voltage


def scaled_thickness(drop):
    return brentq(lambda x: sheath_solution.sol(x)[0] - drop, 0, 72)


child_exponent = (np.log(scaled_thickness(400) / scaled_thickness(10))
                  / np.log(400 / 10))
assert abs(child_exponent - 0.75) < 0.001


def division_mismatch(drop1):
    drop2 = voltage - drop1
    thickness_ratio = scaled_thickness(drop1) / scaled_thickness(drop2)
    return drop1 / drop2 - area2 / area1 * thickness_ratio


child_v1 = brentq(division_mismatch, 400, 499.9)
child_v2 = voltage - child_v1
fourth_power = (area2 / area1)**4
# Each mean drop is set equal to the rf amplitude, which holds only where
# the amplitude is far above the electron temperature. At 3 V the large
# electrode fails this: means from the flux balance give a ratio near 24.
# Within this model the small entrance energy changes the ratio by a few
# parts per thousand.
assert abs(child_v1 / child_v2 / fourth_power - 1) < 0.01

# Voltage change by one cycle of ion charge without electron replenishment.
ion_change = ion_current_density * thickness / (epsilon_0 * frequency)

print(f"Rf amplitude between electrodes: {voltage:.0f} V")
print(f"Area of small electrode: {area1 * 1e4:.0f} cm^2")
print(f"Area of large electrode: {area2 * 1e4:.0f} cm^2")
print(f"Thickness of each sheath: {thickness * 1e3:.1f} mm")
print(f"Frequency: {frequency / 1e6:.2f} MHz")
print(f"Angular frequency: {omega:.4e} rad/s")
print(f"Vacuum permittivity: {epsilon_0:.4e} F/m")
print(f"Capacitance of small-electrode sheath: {c1 * 1e12:.2f} pF")
print(f"Capacitance of large-electrode sheath: {c2 * 1e12:.2f} pF")
print(f"Series capacitance: {series_capacitance * 1e12:.2f} pF")
print(f"Rf current amplitude: {current:.3f} A")
print(f"Small-electrode sheath amplitude: {v1:.1f} V")
print(f"Large-electrode sheath amplitude: {v2:.1f} V")
print(f"Amplitude ratio, small to large: {v1 / v2:.3f} (no unit)")
print(f"Bulk length: {bulk_length * 1e3:.0f} mm")
print(f"Plasma density: {density:.1e} m^-3")
print(f"Bulk relative permittivity: {bulk_permittivity:.0f} (no unit)")
print(f"Field solution, small-electrode sheath: {field_v1:.2f} V")
print(f"Field solution, large-electrode sheath: {field_v2:.2f} V")
print(f"Field solution, signed bulk drop: {bulk_drop:.2f} V")
print(f"Unequal case, small-electrode thickness: {other_s1*1e3:.1f} mm")
print(f"Unequal case, large-electrode thickness: {other_s2*1e3:.1f} mm")
print(f"Unequal case, small-electrode amplitude: {other_v1:.1f} V")
print(f"Unequal case, large-electrode amplitude: {other_v2:.1f} V")
print(f"Electron temperature: {temperature:.1f} V")
print(f"Electron-to-ion flux ratio: {flux_ratio:.0f} (no unit)")
print(f"Mean small-electrode sheath voltage: {mean1:.2f} V")
print(f"Mean large-electrode sheath voltage: {mean2:.2f} V")
print(f"Leading-order self-bias: {simple_bias:.1f} V")
print(f"Temperature-corrected self-bias formula: {corrected_bias:.2f} V")
print(f"Self-bias from cycle balance: {numerical_bias:.2f} V")
print(f"Ion current density: {ion_current_density:.1f} A/m^2")
print(f"Unrestored ion-charge voltage change: {ion_change:.1f} V/cycle")
print(f"Child thickness exponent, numerical: {child_exponent:.4f} (no unit)")
print(f"Fourth-power amplitude ratio: {fourth_power:.0f} (no unit)")
print(f"Child case, small-electrode amplitude: {child_v1:.1f} V")
print(f"Child case, large-electrode amplitude: {child_v2:.1f} V")
print("success")
```

Running it gives:

```
Rf amplitude between electrodes: 500 V
Area of small electrode: 100 cm^2
Area of large electrode: 300 cm^2
Thickness of each sheath: 5.0 mm
Frequency: 13.56 MHz
Angular frequency: 8.5200e+07 rad/s
Vacuum permittivity: 8.8542e-12 F/m
Capacitance of small-electrode sheath: 17.71 pF
Capacitance of large-electrode sheath: 53.13 pF
Series capacitance: 13.28 pF
Rf current amplitude: 0.566 A
Small-electrode sheath amplitude: 375.0 V
Large-electrode sheath amplitude: 125.0 V
Amplitude ratio, small to large: 3.000 (no unit)
Bulk length: 50 mm
Plasma density: 5.0e+15 m^-3
Bulk relative permittivity: -2191 (no unit)
Field solution, small-electrode sheath: 375.86 V
Field solution, large-electrode sheath: 125.29 V
Field solution, signed bulk drop: -1.14 V
Unequal case, small-electrode thickness: 8.0 mm
Unequal case, large-electrode thickness: 4.0 mm
Unequal case, small-electrode amplitude: 428.6 V
Unequal case, large-electrode amplitude: 71.4 V
Electron temperature: 3.0 V
Electron-to-ion flux ratio: 200 (no unit)
Mean small-electrode sheath voltage: 380.90 V
Mean large-electrode sheath voltage: 132.55 V
Leading-order self-bias: -250.0 V
Temperature-corrected self-bias formula: -248.35 V
Self-bias from cycle balance: -248.35 V
Ion current density: 1.0 A/m^2
Unrestored ion-charge voltage change: 41.6 V/cycle
Child thickness exponent, numerical: 0.7499 (no unit)
Fourth-power amplitude ratio: 81 (no unit)
Child case, small-electrode amplitude: 493.9 V
Child case, large-electrode amplitude: 6.1 V
success
```
